# Plasmon satellites of an Al KLL Auger line

An aluminium wiring film emits KLL Auger electrons: an atom that starts with one K hole ends with two L holes. The line is followed by satellites that lie $n\hbar\omega_p$ lower in kinetic energy, with $n=1,2,\dots$ Let $I_n$ be the area of satellite $n$ and $I_0$ that of the line without plasmon loss.

## Result

For emitters spread evenly through a thick metal,

$$\rho_n\equiv\frac{I_n}{I_0}=a^n\sum_{m=0}^{n}\frac{(b/a)^m}{m!},\qquad \rho_1=a+b,\qquad \lim_{n\to\infty}\frac{I_n}{I_{n-1}}=a .$$

The extrinsic parameter $a$ is the plasmon share of the inverse inelastic mean free path:

$$a=\frac{\lambda}{\lambda_p},\qquad \frac1\lambda=\frac1{\lambda_p}+\frac1{\lambda_o},$$

where $\lambda_p$ belongs to plasmon losses and $\lambda_o$ to all other losses. The intrinsic parameter $b$ is the mean number of plasmons created by the sudden change of the localised hole charge from $Z_ie$ to $Z_fe$:

$$b=(Z_f-Z_i)^2\,\frac{e^2q_c}{4\pi\varepsilon_0\,\pi\hbar\omega_p}.$$

For KLL, $Z_i=1$ and $Z_f=2$, so the prefactor is 1. Two final holes do not give a factor of 4, because the plasmon field has already adapted to the first hole.

**Premises.**

- Bulk plasmons have one energy $\hbar\omega_p$ and wave numbers up to $q_c$. They couple to a hole as to a point charge.
- The K hole lives long enough for the plasmon field to settle into its ground state around that hole. The Auger step is then sudden.
- Intrinsic and extrinsic losses are independent; their interference and surface plasmons are left out.
- Auger electrons start isotropically and travel straight, at an angle $\theta$ from the surface normal inside the metal. The mean free paths are the same after each loss. A loss of the other kind removes the electron from the series.

## Question

The model metal has an assumed free-electron density $n_e=$ 1.8 × 10²⁹ m⁻³, an assumed $\lambda_p=$ 3 nm and an assumed $\lambda_o=$ 6 nm. Its cutoff is assumed to be $q_c=\omega_p/v_F$, with $v_F$ the Fermi velocity. The reference case is a thick metal viewed along the normal.

How do the first satellite ratio $\rho_1$ and the limiting ratio of successive satellites respond to each of these changes, all else being held?

1. One of the two final holes is a delocalised valence hole, as in a KLV transition.
2. The electron density is raised to 1.2 times its value.
3. The mean free path $\lambda_o$ is shortened to 3 nm.
4. The emission angle is turned from the normal to 60°.
5. The metal is thinned to a film of 2 nm on a substrate that emits no Al KLL electrons.
6. The film of change 5 is viewed at 60°.

Holding the mean free paths in changes 1 and 2 isolates the intrinsic response.

## Answer by reasoning

**Change 1: the first satellite weakens by $b$.** A K hole is replaced by one L hole, while the valence hole spreads over the metal. The localised charge stays at $e$, so the plasmon field receives no sudden push and $b$ becomes zero. The extrinsic losses remain, and every successive ratio equals $a$.

**Change 2: the first satellite weakens by the fall in $b$.** Two effects compete. A larger density raises the cutoff, $q_c\propto n_e^{1/6}$, and with it the relaxation energy. It also raises the energy of each plasmon, $\hbar\omega_p\propto n_e^{1/2}$. The second effect wins, and $b\propto n_e^{-1/3}$. To first order, the relative fall of $b$ is one third of the relative rise in density. The limiting ratio stays at $a$.

**Change 3: the whole series weakens.** Stronger competing losses remove electrons preferentially from long paths, which are the paths that gather many plasmon losses. Thus $a$ falls, $\rho_1$ falls by the same amount, and the limiting ratio falls too.

**Change 4: no response.** Tilting lengthens the path from a given depth, but it also makes the emerging electrons come from shallower depths. In a thick metal the distribution of path lengths among emerging electrons is unchanged.

**Change 5: the first satellite weakens and the series loses its geometric tail.** The film removes the deep emitters and therefore the long paths. Intrinsic losses are untouched, so $\rho_1$ lies between $b$ and $a+b$.

**Change 6: tilting now strengthens the satellite.** The film fixes the greatest depth, and tilting lengthens the greatest path. The cancellation of change 4 is lost.

## Answer by calculation

The assumed density gives $\hbar\omega_p=$ 15.8 eV and $b=$ 0.344. The assumed mean free paths give $\lambda=$ 2.00 nm and $a=$ 0.667.

For a film of thickness $d$, put $t=d/(\lambda\cos\theta)$. Then

$$\rho_n=\frac{\displaystyle\int_0^t e^{-s}\frac{(b+as)^n}{n!}\,ds}{\displaystyle\int_0^t e^{-s}\,ds},\qquad \rho_1=b+a\left(1-\frac{t}{e^t-1}\right).$$

Here $t=$ 1.00 along the normal and $t=$ 2.00 at 60°.

| Case | $\rho_1$ | Change from reference | $I_2/I_1$ | Limit of $I_n/I_{n-1}$ |
|---|---|---|---|---|
| Reference | 1.011 | 0 | 0.725 | 0.667 |
| 1. Delocalised second hole | 0.667 | -0.344 | 0.667 | 0.667 |
| 2. Higher density | 0.991 | -0.020 | 0.720 | 0.667 |
| 3. Shorter $\lambda_o$ | 0.844 | -0.167 | 0.570 | 0.500 |
| 4. Thick metal, tilted | 1.011 | 0 | 0.725 | 0.667 |
| 5. Film, normal | 0.623 | -0.388 | 0.340 | 0 |
| 6. Film, tilted | 0.802 | -0.209 | 0.478 | 0 |

Changes 1 and 3 can be told apart by the limit: the loss of intrinsic plasmons leaves it in place, whereas stronger competing losses lower it. The film viewed along the normal has the smallest $\rho_1$ in the table. Tilting that film raises $\rho_1$ by 0.179, while the same tilt of the thick metal leaves it unchanged.

These values belong to the model with its assumed parameters.

## Proof

### Intrinsic losses

Place the localised charge $Ze$ at the origin. For each plasmon mode of wave vector $\mathbf q$, with lowering operator $a_q$, the Hamiltonian is

$$H_Z=\hbar\omega_p a_q^\dagger a_q+Zg_q(a_q+a_q^\dagger).$$

With $u_q=g_q/\hbar\omega_p$, completing the square gives

$$H_Z=\hbar\omega_p(a_q^\dagger+Zu_q)(a_q+Zu_q)-Z^2u_q^2\hbar\omega_p .$$

The last term is the relaxation energy of the mode, and electrostatics fixes its size. In a volume $V$, the component $\mathbf q$ of the self-energy of a charge $e$ is $e^2/(2\varepsilon_0Vq^2)$ in vacuum. In the metal it is multiplied by $1/\varepsilon(\omega=0)$. The plasmon model has $\varepsilon(\omega)=1-\omega_p^2/\omega^2$, so this factor vanishes and the full component is released:

$$u_q^2\,\hbar\omega_p=\frac{e^2}{2\varepsilon_0Vq^2}.$$

Before the Auger step the field is in the ground state of $H_{Z_i}$, which obeys $a_q|i\rangle=-Z_iu_q|i\rangle$. The quanta of the final Hamiltonian are lowered by $A_q=a_q+Z_fu_q$. Therefore

$$A_q|i\rangle=(Z_f-Z_i)u_q|i\rangle .$$

This is a coherent state, and its number of final quanta follows a Poisson distribution with mean $(Z_f-Z_i)^2u_q^2$. Independent Poisson numbers add to a Poisson number, so the total mean is

$$b=(Z_f-Z_i)^2\frac{V}{(2\pi)^3}\int_0^{q_c}\frac{e^2}{2\varepsilon_0Vq^2\hbar\omega_p}\,4\pi q^2\,dq=(Z_f-Z_i)^2\frac{e^2q_c}{4\pi^2\varepsilon_0\hbar\omega_p},$$

as stated. For KLL and $q_c=\omega_p/v_F$ it becomes

$$b=\frac{e^2}{4\pi\varepsilon_0\,\pi\hbar v_F}.$$

Since $v_F=\hbar(3\pi^2n_e)^{1/3}/m_e$, this proves $b\propto n_e^{-1/3}$.

### Adding extrinsic losses

An electron from depth $z$ travels a path $z/\cos\theta=\lambda s$. Its number of extrinsic plasmon losses is Poisson distributed with mean $\lambda s/\lambda_p=as$. It avoids all other losses with probability $e^{-\lambda s/\lambda_o}=e^{-(1-a)s}$. Together with the intrinsic plasmons the mean is $b+as$, so the weight of $n$ plasmons is

$$e^{-(1-a)s}\,e^{-(b+as)}\frac{(b+as)^n}{n!}=e^{-b}\,e^{-s}\frac{(b+as)^n}{n!}.$$

Even emission over depth means even weight in $s$, because $dz=\lambda\cos\theta\,ds$. The factor $\lambda\cos\theta$ is common to all $n$ and cancels in $\rho_n$. For a thick metal $s$ runs from zero to infinity, which leaves no angle in the ratio and proves the null response to change 4. Expanding the power and using $\int_0^\infty e^{-s}s^k\,ds=k!$ gives

$$\rho_n=\int_0^\infty e^{-s}\frac{(b+as)^n}{n!}\,ds=\sum_{m=0}^{n}\frac{b^m}{m!}\,a^{n-m}.$$

This is the stated series. Write $S_n=\sum_{m=0}^n(b/a)^m/m!$. Then $I_n/I_{n-1}=aS_n/S_{n-1}$. Both sums tend to $e^{b/a}$, so the ratio tends to $a$. For $b>0$ each ratio exceeds $a$, because $S_n>S_{n-1}$.

### Signs of the responses

Differentiation under the integral gives, for $n\ge1$,

$$\frac{\partial\rho_n}{\partial b}=\rho_{n-1}>0,\qquad \frac{\partial\rho_n}{\partial a}=\int_0^\infty e^{-s}s\,\frac{(b+as)^{n-1}}{(n-1)!}\,ds>0 .$$

A fall in either parameter therefore weakens every satellite relative to the line, which covers changes 1 to 3.

### The film

In a film $s$ ends at $t$, which gives the quotient of integrals used above. For $n=1$ it is $b+a\langle s\rangle$ with

$$\langle s\rangle=\frac{\int_0^t s\,e^{-s}\,ds}{\int_0^t e^{-s}\,ds}=1-\frac{t}{e^t-1}.$$

Because $(e^t-1)/t=\int_0^1e^{ty}\,dy$ grows with $t$ from 1 to infinity, $\langle s\rangle$ grows from 0 to 1. This proves the fall on thinning and the rise on tilting.

For the tail, the integrand for $n$ is that for $n-1$ multiplied by $(b+as)/n$. This factor is at most $(b+at)/n$, so

$$\frac{I_n}{I_{n-1}}\le\frac{b+at}{n}\longrightarrow0 .$$

A finite greatest path thus replaces the geometric tail by one whose successive ratios tend to zero.